# Pairing of exact eigenstates: the Ma–Lee criterion and the multifractal transition temperature

In a disordered conductor momentum no longer labels the electron states. If time reversal is a symmetry, each state still has a partner of the same energy, and superconducting pairs can be built from these partners. "Exact eigenstates" means eigenstates of the one-electron Hamiltonian with the disorder potential included. Disorder then enters the pairing problem through the energies of these states and their spatial overlaps. We derive the gap equation in this basis and solve it for uniform, localised and multifractal states.

## 1. Premises and conventions

The sample has dimension $d$ and volume $V$ (an area for $d=2$). Energies $\epsilon$ are measured from the Fermi level. The symbol $T$ stands for $k_BT$ until the numerical illustration, and $\gamma_E$ is Euler's constant.

1. The one-electron Hamiltonian is invariant under time reversal and may contain spin–orbit coupling. By Kramers' theorem its states come in degenerate pairs $(i,\bar i)$. The number $\nu$ of such pairs per unit volume and energy, the density of states per spin, is constant.
2. Electrons attract through a contact interaction of strength $g>0$, acting within the window $|\epsilon|<E_D$. The dimensionless coupling $\lambda=g\nu\ll1$ is independent of disorder. The model contains no Coulomb repulsion.
3. Of the interaction we keep the terms that annihilate one Kramers pair and create one Kramers pair.
4. Pairing is treated in mean-field theory, without phase fluctuations. The transition temperature $T_c$ is the temperature at which a nonzero pairing amplitude first appears on cooling.
5. In disorder averages, the overlap of two states is replaced by its mean at the given energy difference, and the gap is a function of energy alone.

## 2. From eigenstates to the gap equation

Write state $i$ as a spinor $(u_i,v_i)$ with probability density $\rho_i(\mathbf r)=|u_i|^2+|v_i|^2$, normalised to one. Its time-reversed partner is $(-v_i^*,u_i^*)$ and has the same density. With annihilation operators $c_i$ and $c_{\bar i}$, the electron fields are

$$\psi_\uparrow=\sum_i\left(u_ic_i-v_i^*c_{\bar i}\right),\qquad \psi_\downarrow=\sum_i\left(v_ic_i+u_i^*c_{\bar i}\right).$$

The contact interaction is $-g\int(\psi_\downarrow\psi_\uparrow)^\dagger\,\psi_\downarrow\psi_\uparrow\,d^dr$. Because fermion operators anticommute, the part of $\psi_\downarrow\psi_\uparrow$ that belongs to a single Kramers pair is

$$|u_i|^2c_{\bar i}c_i-|v_i|^2c_ic_{\bar i}=\rho_i\,b_i,\qquad b_i=c_{\bar i}c_i .$$

The phases of the wavefunction have cancelled. Premise 3 keeps these parts, so with occupation numbers $n_i$ and $n_{\bar i}$

$$H=\sum_i\epsilon_i(n_i+n_{\bar i})-g\sum_{i,j}M_{ij}\,b_i^\dagger b_j,\qquad M_{ij}=\int\rho_i\rho_j\,d^dr. \tag{1}$$

A pair hops from level $j$ to level $i$ with an amplitude proportional to the overlap $M_{ij}$ of their densities.

The mean-field step replaces the interaction, up to a constant, by $-\sum_i\Delta_i(b_i^\dagger+b_i)$, with the real gap $\Delta_i=g\sum_jM_{ij}\langle b_j\rangle$. Each level is now a separate four-state problem. The two singly occupied states have energy $\epsilon_i$. The empty and doubly occupied states, at energies $0$ and $2\epsilon_i$, are coupled by $-\Delta_i$ and move to $\epsilon_i\pm E_i$, where $E_i=\sqrt{\epsilon_i^2+\Delta_i^2}$. The partition function and the pair amplitude are therefore

$$Z_i=2e^{-\epsilon_i/T}\left(1+\cosh\frac{E_i}{T}\right),\qquad \langle b_i\rangle=\frac T2\frac{\partial\ln Z_i}{\partial\Delta_i}=\frac{\Delta_i}{2E_i}\tanh\frac{E_i}{2T}.$$

Inserting this in the definition of $\Delta_i$ gives the gap equation

$$\Delta_i=g\sum_jM_{ij}\frac{\Delta_j}{2E_j}\tanh\frac{E_j}{2T}. \tag{2}$$

At $T_c$ the gap tends to zero, so $E_j\to|\epsilon_j|$. Define the dimensionless mean overlap $\mathcal M(\omega)=V\langle M_{ij}\rangle$ for levels a distance $\omega=|\epsilon_i-\epsilon_j|$ apart. Premise 5 and the replacement $\sum_j\to\nu V\int d\epsilon'$ give

$$\Delta(\epsilon)=\lambda\int_{-E_D}^{E_D}\mathcal M(|\epsilon-\epsilon'|)\,\frac{\tanh(\epsilon'/2T_c)}{2\epsilon'}\,\Delta(\epsilon')\,d\epsilon'. \tag{3}$$

## 3. Uniform states: the BCS exponential

If every state has $\rho_i=1/V$, then $\mathcal M=1$ and the gap is independent of energy. With $x=\epsilon'/T_c$ and $X=E_D/T_c\gg1$, an integration by parts turns Eq. (3) into

$$\frac1\lambda=\int_0^X\frac{\tanh(x/2)}{x}\,dx=\ln X-\int_0^\infty\frac{\ln x\,dx}{2\cosh^2(x/2)}=\ln\frac{2e^{\gamma_E}X}{\pi}.$$

Here the last integral has the standard value $\ln(\pi/2)-\gamma_E$. At zero temperature Eq. (2) gives instead $1/\lambda=\int_0^{E_D}d\epsilon/\sqrt{\epsilon^2+\Delta^2}$, which is $\ln(2E_D/\Delta)$ for $\Delta\ll E_D$. The two results are the Bardeen–Cooper–Schrieffer (BCS) values

$$T_{c0}=\frac{2e^{\gamma_E}}{\pi}E_D\,e^{-1/\lambda},\qquad \Delta_0=2E_D\,e^{-1/\lambda}. \tag{4}$$

Disorder that leaves $\nu$ unchanged and $\mathcal M=1$ leaves $T_{c0}$ unchanged. This is Anderson's theorem.

## 4. Localised states: the Ma–Lee criterion

A localised state occupies a region of linear size $\xi_{\rm loc}$, the localisation length. To model this, cut the sample into cells of volume $\xi_{\rm loc}^d$ and spread each state evenly over one cell. The levels of one cell have the mean spacing

$$\delta_L=\frac{1}{\nu\,\xi_{\rm loc}^d}. \tag{5}$$

Two states in the same cell have $M_{ij}=\xi_{\rm loc}^{-d}$, and two states in different cells have $M_{ij}=0$. They share a cell with probability $\xi_{\rm loc}^d/V$, so again $\mathcal M=1$. Each state has fewer partners, but overlaps each of them more strongly, and the two effects cancel. The localisation length thus drops out of Eq. (3). It returns when the discreteness of the levels is kept.

Take equally spaced levels $\epsilon_n=(n+\tfrac12)\delta_L$, with $n$ any integer inside the window, so that the Fermi level lies midway between two of them. Since $g\,\xi_{\rm loc}^{-d}=\lambda\delta_L$, Eq. (2) for one cell at $T=0$, with the term $j=i$ included, reads

$$\frac1\lambda=\sum_n\frac{\delta_L}{2\sqrt{\epsilon_n^2+\Delta^2}}. \tag{6}$$

Poisson's summation formula converts this sum into Fourier transforms of $1/(2\sqrt{\epsilon^2+\Delta^2})$ at the arguments $2\pi m/\delta_L$, with signs $(-1)^m$ from the half-integer offset. Let $E_D\gg\Delta,\delta_L$. The term $m=0$ is then $\ln(2E_D/\Delta)$, and the others are modified Bessel functions $K_0$. Subtracting $1/\lambda=\ln(2E_D/\Delta_0)$ leaves

$$\ln\frac{\Delta}{\Delta_0}=2\sum_{m=1}^\infty(-1)^mK_0\!\left(\frac{2\pi m\Delta}{\delta_L}\right).$$

Because $K_0$ decays exponentially, the gap approaches $\Delta_0$ for $\Delta\gg\delta_L$, although every state is localised.

To find where the solution ends, note that the right side of Eq. (6) decreases with $\Delta$. A nonzero solution requires its value at $\Delta=0$ to exceed $1/\lambda$. With $N=E_D/\delta_L\gg1$ levels on each side of the Fermi level, that value is

$$\sum_{n=0}^{N-1}\frac1{n+\frac12}=\ln\left(4e^{\gamma_E}N\right).$$

Comparison with $\ln(2E_D/\Delta_0)$ gives

$$\delta_L<2e^{\gamma_E}\Delta_0=2\pi T_{c0}. \tag{7}$$

This is the **Ma–Lee criterion**: pairing survives localisation while the gap exceeds the level spacing of one localisation volume, up to a numerical factor. The factor in Eq. (7) is that of equally spaced levels. The cells of this model are uncoupled, so the criterion concerns the pairing amplitude within a cell and makes no statement about phase coherence between cells.

## 5. Overlaps at the mobility edge

A mobility edge is an energy that separates localised from extended states, at which $\xi_{\rm loc}$ diverges. We describe its states by two further premises, applied throughout the pairing window.

**Multifractal density.** Start with a uniform density in a block of side $L$. Divide the block into $2^d$ sub-blocks and multiply their densities, in random order, by fixed non-negative weights with mean $1$ and mean square $2^{d-d_2}$. Repeat within each sub-block until the side reaches a microscopic length $\ell$. The parameter $d_2$, with $0<d_2<d$, is the correlation dimension.

Each step preserves the normalisation and multiplies $\int\rho^2d^dr$ by $2^{d-d_2}$. There are $\log_2(L/\ell)$ steps, a number that we continue to non-integer values. Hence

$$M_{ii}=L^{-d}\left(\frac L\ell\right)^{d-d_2}=\ell^{-d}\left(\frac\ell L\right)^{d_2}. \tag{8}$$

**Dynamical scaling.** Let $L_\omega=(\nu\omega)^{-1/d}$ be the side of a block whose level spacing is $\omega$. Two states an energy $\omega$ apart carry the same weights in the steps that divide blocks of side $L_\omega$ or smaller. They carry independent weights in the coarser steps.

A step with independent weights multiplies the mean overlap by the product of the two means, which is $1$. A shared step multiplies it by the mean square, $2^{d-d_2}$. With $\log_2(L_\omega/\ell)$ shared steps,

$$\mathcal M(\omega)=\left(\frac{L_\omega}{\ell}\right)^{d-d_2}=\left(\frac{E_0}{\omega}\right)^{\gamma},\qquad \gamma=1-\frac{d_2}{d},\qquad E_0=\frac1{\nu\ell^d}. \tag{9}$$

Here $0<\gamma<1$. The formula needs $L_\omega\ge\ell$, that is $\omega\le E_0$. We take $2E_D\le E_0$, so that it covers every energy difference in the window. States close in energy have their peaks in the same places, and their overlap exceeds that of uniform states.

## 6. The power law for the transition temperature

Insert Eq. (9) in Eq. (3), put $x=\epsilon/T_c$, and write the gap as $\phi(x)$. The overlap supplies the factor $(E_0/T_c)^\gamma$, and what remains is the eigenvalue problem

$$\kappa\,\phi(x)=\int_{-X}^{X}\frac{w(x')\,\phi(x')}{|x-x'|^{\gamma}}\,dx',\qquad w(x)=\frac{\tanh(x/2)}{2x}. \tag{10}$$

Pairing first appears in the mode with the largest eigenvalue, which we call $\kappa(X)$. The transition temperature therefore obeys

$$\lambda\left(\frac{E_0}{T_c}\right)^{\gamma}\kappa(X)=1,\qquad X=\frac{E_D}{T_c}. \tag{11}$$

For $\gamma=0$ the eigenvalue is the logarithm of Section 3, which grows without bound and produces the exponential. For $\gamma>0$ it has a finite limit, as two steps show.

**The eigenvalue grows with the window.** The substitution $f=\sqrt w\,\phi$ makes the kernel symmetric, so $\kappa(X)$ is the maximum of its quadratic form over normalised $f$. A wider window admits more trial functions and cannot lower the maximum. The left side of Eq. (11) thus rises as the temperature falls, and the equation has a single root.

**The eigenvalue is bounded.** The kernel is positive, so by the Perron–Frobenius theorem for integral operators the leading eigenfunction is positive and unique, and therefore even. Evaluate Eq. (10) at the maximum of $\phi$, replace $\phi(x')$ by that maximum, and extend the integral to the whole axis. The result is a convolution of two even functions that decrease with $|x|$, and such a convolution is largest at $x=0$. Hence

$$\kappa(X)\le B(\gamma)=2\int_0^\infty x^{-\gamma}w(x)\,dx .$$

To evaluate $B$, use the partial fractions $w(x)=2\sum_{n\ge0}1/(x^2+a_n^2)$ with $a_n=(2n+1)\pi$. Each term contains the integral $\int_0^\infty x^{-\gamma}dx/(x^2+a_n^2)=\pi a_n^{-1-\gamma}/[2\cos(\pi\gamma/2)]$. The sum over odd integers gives Riemann's zeta function:

$$B(\gamma)=\frac{2\left(1-2^{-1-\gamma}\right)\zeta(1+\gamma)}{\pi^{\gamma}\cos(\pi\gamma/2)}. \tag{12}$$

This is finite for $0<\gamma<1$. Being non-decreasing and bounded, $\kappa(X)$ tends to a limit $\kappa_\infty\le B$ that depends on $\gamma$ alone. Equation (11) can now be written as

$$T_c=T_*\left[\frac{\kappa(X)}{\kappa_\infty}\right]^{1/\gamma},\qquad \boxed{T_*=E_0\,(\kappa_\infty\lambda)^{1/\gamma}} \tag{13}$$

The bracket is at most one, so $T_c\le T_*$. As $\lambda\to0$, this bound forces $X\to\infty$ and the bracket tends to one. At weak coupling **the power law $T_c\propto E_0\lambda^{1/\gamma}$ replaces the BCS exponential**, and $E_D$ drops out.

There is also a lower bound. Within the window $\mathcal M\ge1$, and raising a positive kernel raises its leading eigenvalue. Therefore

$$T_{c0}\le T_c\le T_* .$$

At fixed $\lambda$, $\nu$ and $E_D$, multifractality raises the transition temperature.

## 7. Finite localisation length and the parity gap

Now confine each multifractal state to a cell of side $\xi_{\rm loc}$. Two states can share no more steps than the cell contains, so $\mathcal M$ saturates at $(E_0/\delta_L)^\gamma$ for $\omega<\delta_L$.

In Eq. (10) this alters the kernel for $|x-x'|<\eta$, where $\eta=\delta_L/T_c$. The weight removed is

$$\int_{-\eta}^{\eta}\left(|t|^{-\gamma}-\eta^{-\gamma}\right)dt=\frac{2\gamma}{1-\gamma}\,\eta^{1-\gamma}.$$

Since $w\le1/4$, Young's convolution inequality limits the change in $\kappa$ to a quarter of this weight. Equation (13) therefore persists for $\delta_L\ll T_c$. This is the Ma–Lee condition with the enhanced temperature as its energy scale.

In the opposite regime, $\delta_L\gg T_*$, we replace the mean-field treatment by first-order perturbation theory in $g$ for one cell. The terms of Eq. (1) with $i\ne j$ have zero expectation value in a state of definite occupations. The diagonal terms are $-gM_{ii}n_in_{\bar i}$ and lower the energy of each doubly occupied level.

Let $2m$ electrons fill the lowest $m$ levels, with total energy $\mathcal E_{2m}$, and let $i$ be the next level. Adding one or two electrons gives

$$\mathcal E_{2m+1}=\mathcal E_{2m}+\epsilon_i,\qquad \mathcal E_{2m+2}=\mathcal E_{2m}+2\epsilon_i-gM_{ii}.$$

The **parity gap** is the excess energy of the odd state over the mean of its even neighbours:

$$\Delta_P=\mathcal E_{2m+1}-\tfrac12\left(\mathcal E_{2m}+\mathcal E_{2m+2}\right)=\tfrac12\,gM_{ii}.$$

Equation (8) with $L=\xi_{\rm loc}$, together with $g\ell^{-d}=\lambda E_0$, yields

$$\Delta_P=\frac\lambda2E_0\left(\frac{\ell}{\xi_{\rm loc}}\right)^{d_2}=\frac\lambda2\,\delta_L\left(\frac{E_0}{\delta_L}\right)^{\gamma}. \tag{14}$$

The parity gap falls as $\xi_{\rm loc}^{-d_2}$, more slowly than the value $\lambda\delta_L/2\propto\xi_{\rm loc}^{-d}$ for states that fill their cell evenly. The expansion parameter is the ratio of the matrix element to the level spacing. By Eqs. (13) and (14) it equals

$$\frac{gM_{ii}}{\delta_L}=\frac1{\kappa_\infty}\left(\frac{T_*}{\delta_L}\right)^{\gamma},$$

which tends to zero as $\delta_L/T_*$ grows. In this regime electrons are bound in pairs on single localised levels.

## 8. Numerical illustration: a model monolayer

A model sheet with $d=2$ stands in for monolayer NbSe₂. It is assumed to obey the premises above, with a mobility edge at the Fermi level. All its parameters are assumed, so the results belong to the model and are not properties of NbSe₂. Temperatures are now in kelvin, with $k_B$ written out.

| Assumed parameter | Value |
|---|---|
| Density of states per spin, $\nu$ | 2 eV⁻¹ nm⁻² |
| Microscopic length, $\ell$ | 2 nm |
| Correlation dimension, $d_2$ | 1.5 |
| Half-width of the pairing window, $E_D$ | 50 meV |
| Coupling, $\lambda$ | 0.1 |

These give $\gamma$ = 0.25 and $E_0$ = 125 meV, so $2E_D\le E_0$ is satisfied.

**Uniform states.** Equation (4) gives $T_{c0}$ = 0.030 K and $\Delta_0$ = 0.00454 meV. By Eqs. (5) and (7), states that fill their cells evenly keep a nonzero gap for $\xi_{\rm loc}$ above 176 nm.

**Multifractal states.** To solve Eq. (10) for even $\phi$, divide $0<x<X$ into intervals with edges $x_n=2\sinh(nh)$, where the step $h$ puts the last edge at $X$. Let $W_n$ be the integral of $w$ over interval $n$, taken by the midpoint rule in the variable $\operatorname{arsinh}(x/2)$. Let $A_{mn}$ be the average of $|x-x'|^{-\gamma}+(x+x')^{-\gamma}$ over intervals $m$ and $n$. Then $\kappa$ is computed as the largest eigenvalue of the symmetric matrix $\sqrt{W_m}\,A_{mn}\sqrt{W_n}$.

For the wide-window limit we take $X$ = 1 × 10⁸ with 24 and 48 intervals and extrapolate linearly in $h^2$ to zero step. This gives $\kappa_\infty$ = 3.01, below the bound $B$ = 4.33. The power law of Eq. (13) then gives $T_*$ = 12 K.

For the finite window, Eq. (11) solved with 32 intervals has its root at $X$ = 93, where $\kappa$ = 2.56. The transition temperature is

**$T_c$ = 6.2 K.**

The finite window lowers $T_c$ to 0.52 of the power-law value. At the same coupling, $T_c$ is 210 times the value for uniform states. The level spacing $\delta_L$ reaches $k_BT_c$ at a localisation length of 30 nm, so the enhanced value applies for $\xi_{\rm loc}$ well above this length.

**Strong localisation.** For an assumed $\xi_{\rm loc}$ = 10 nm, the level spacing is $\delta_L$ = 5 meV. This is 4.9 times $k_BT_*$, and the expansion parameter of Section 7 is 0.22. Equation (14) gives the first-order parity gap $\Delta_P$ = 0.559 meV, against 0.250 meV for states that fill the same cell evenly.